# Why zero-field permittivity does not give an antiferroelectric capacitor's energy

**Question**

I have a 10 nm antiferroelectric-like film whose small-signal capacitance at zero bias gives a relative permittivity of 38. I charge it to 3.5 V, which is 3.5 MV/cm and well past the field where it switches. Is the stored energy density then $\tfrac12\varepsilon_0\varepsilon_r E^2$, about 20.6 J/cm³? If not, what is missing, and can I repair the estimate by using the total charge instead?

**Answer**

Not in general, once the film has switched. The zero-field permittivity describes how the nonpolar state responds to a small field. By itself it does not tell you how much charge flows when the film becomes polar, or at what field that charge comes back. The energy you recover depends on both.

**Energy from the loop**

Let the film have area $A$, thickness $d$, uniform field $E$ and electric displacement $D$. The voltage is $V=Ed$ and the electrode charge is $Q=AD$, so the electrical work in a small change is

$$V\,dQ=(Ed)(A\,dD)=Ad\,E\,dD .$$

Dividing by the volume $Ad$ gives $E\,dD$. If the largest field is $E_m$, where $D=D_m$, the energy density returned on the way down to zero field is

$$w_{\rm rec}=\int_{D(0)}^{D_m}E\,dD=E_mD_m-\int_0^{E_m}D\,dE ,$$

with $D(E)$ taken along the discharge branch. The second form is integration by parts; the boundary term at zero field vanishes because $E=0$ there. A jump $\Delta D$ at fixed field $E$ contributes $E\,\Delta D$.

If $D=\varepsilon E$ on the whole branch, then $dD=\varepsilon\,dE$ and the integral is $\tfrac12\varepsilon E_m^2$. Your estimate assumes this straight line, and a switching film does not follow it.

**One grain on discharge**

Take a model in which every grain feels the same field and has two states:

$$D=\varepsilon_AE\quad\text{(nonpolar)},\qquad D=P_F+\varepsilon_FE\quad\text{(polar)}.$$

Here $\varepsilon_A$ and $\varepsilon_F$ are absolute permittivities, and $P_F$ is the polar line extrapolated to zero field. A grain becomes polar at a field $E_F$ while charging and returns at a lower field $E_B$ while discharging, with $0<E_B<E_F<E_m$. All grains start nonpolar.

At the return field the displacement drops by

$$\Delta D=(P_F+\varepsilon_FE_B)-\varepsilon_AE_B=P_F-(\varepsilon_A-\varepsilon_F)E_B .$$

The discharge therefore has three parts, namely the polar line, the jump and the nonpolar line:

$$w=\int_{E_B}^{E_m}\varepsilon_FE\,dE+E_B\,\Delta D+\int_0^{E_B}\varepsilon_AE\,dE$$

$$=\tfrac12\varepsilon_F(E_m^2-E_B^2)+P_FE_B-(\varepsilon_A-\varepsilon_F)E_B^2+\tfrac12\varepsilon_AE_B^2 .$$

The terms in $E_B^2$ have the total coefficient

$$-\tfrac12\varepsilon_F-\varepsilon_A+\varepsilon_F+\tfrac12\varepsilon_A=-\tfrac12(\varepsilon_A-\varepsilon_F).$$

Since all grains share the same field, their energies average by volume. With $\langle\cdots\rangle$ for that average,

$$\boxed{w_{\rm rec}=\tfrac12\varepsilon_FE_m^2+P_F\langle E_B\rangle-\tfrac12(\varepsilon_A-\varepsilon_F)\langle E_B^2\rangle}$$

For equal permittivities this becomes $\tfrac12\varepsilon E_m^2+P_F\langle E_B\rangle$: the dielectric energy plus the switching charge multiplied by the mean field at which it returns.

To see what your estimate leaves out, subtract $\tfrac12\varepsilon_AE_m^2$ from the three-part expression before collecting terms. The two straight-line parts leave

$$\tfrac12\varepsilon_F(E_m^2-E_B^2)+\tfrac12\varepsilon_AE_B^2-\tfrac12\varepsilon_AE_m^2=-\tfrac12(\varepsilon_A-\varepsilon_F)(E_m^2-E_B^2),$$

so that

$$w_{\rm rec}-\tfrac12\varepsilon_AE_m^2=\langle E_B\,\Delta D\rangle-\tfrac12(\varepsilon_A-\varepsilon_F)\left(E_m^2-\langle E_B^2\rangle\right).$$

The first term is the work done by the returning transition charge. The second corrects for the different slope of the polar state.

**Numbers for a film like yours**

I take relative permittivities of 38 (nonpolar) and 30 (polar), and $P_F=20$ µC/cm². The return fields are spread uniformly over 0.6–1.4 MV/cm and the forward switching fields over 1.8–3.0 MV/cm. In these units 1 µC/cm² times 1 MV/cm is 1 J/cm³, and $\varepsilon_0=0.08854$ µC/cm² per MV/cm. Thus $\varepsilon_A-\varepsilon_F=8\times0.08854=0.708$ in the same unit.

A uniform spread of half-width $s$ has variance $s^2/3$, so $\langle E_B\rangle=1.0$ MV/cm and

$$\langle E_B^2\rangle=1.0^2+\frac{0.4^2}{3}=1.0533\ \text{(MV/cm)}^2 .$$

Your estimate is $\tfrac12(38)(0.08854)(3.5)^2=20.61$ J/cm³. The returned energy is

$$w_{\rm rec}=16.27+20.00-0.37=35.90\ \text{J/cm}^3,$$

which is 1.74 times larger. The difference consists of $+19.25$ J/cm³ from the switching steps and $-3.97$ J/cm³ from the changed slope. Between 1.4 and 0.6 MV/cm, $D$ falls from 23.72 to 2.02 µC/cm², so most of the 29.30 µC/cm² present at the top comes back in that interval, at a field well above zero.

A numerical field sweep over a population of such grains, with $E\,dD$ summed along the loop, also gives 35.90 J/cm³. A time-stepped discharge through 1000 Ω, following the same $D(E)$ curve, delivers this energy to the resistor, as energy conservation requires. For an area of 10,000 µm² the resistor receives 3.59 nJ, 90 % of it within 1.90 µs. This calculation assumes that the grains switch without delay.

**Why total charge alone does not repair it**

The triangle $\tfrac12D_mE_m$ gives 51.27 J/cm³, which is too high. For equal permittivities, $D_m=P_F+\varepsilon E_m$ and

$$\tfrac12D_mE_m=\tfrac12\varepsilon E_m^2+P_F\frac{E_m}{2}.$$

For equal permittivities, the triangle thus treats the transition charge as if it returned at a mean field of $E_m/2$, which is 1.75 MV/cm for this top field. With the example's unequal permittivities the equivalent mean is about 1.8 MV/cm, while the actual mean is only 1.0 MV/cm.

A small-signal measurement at high bias does not help either. In this model it gives $\varepsilon_F$, the slope of the polar line, and again misses the jump. You need the large-signal discharge curve.

**Returned energy, charging work and stored energy**

On charging, a grain follows the nonpolar line up to $E_F$, jumps, and then follows the polar line. The integrals are the same with $E_B$ replaced by $E_F$. With $\langle E_F\rangle=2.4$ MV/cm and $\langle E_F^2\rangle=5.88$ (MV/cm)²,

$$w_{\rm in}=16.27+20(2.4)-\tfrac12(0.708)(5.88)=62.19\ \text{J/cm}^3 .$$

The loss is $62.19-35.90=26.29$ J/cm³ and the efficiency is 57.7 %. A large transition charge is useful for storage to the extent that it returns at a high field.

"Stored energy" may also mean the free energy $u$ held at $E_m$, measured from the nonpolar state at zero field. Let $f$ be the free-energy density of the film without the voltage source. At fixed temperature and field, a spontaneous jump cannot raise $f-ED$; the amount by which it falls is dissipated. Call this $q_F\ge0$ for the forward jumps and $q_B\ge0$ for the return jumps. If the smooth branches are reversible and every grain is nonpolar again at zero field, as in the example, energy balance gives

$$w_{\rm in}=u+q_F,\qquad w_{\rm rec}=u-q_B,\qquad\text{so}\quad w_{\rm rec}\le u\le w_{\rm in}.$$

The example's loop therefore places $u$ between 35.90 and 62.19 J/cm³ without fixing it. Your 20.61 J/cm³ lies outside that range, so it is neither the returned energy nor the free energy.

The balance can be followed in a Landau model with curved branches, $f=aP^2/2-bP^4/4+cP^6/6$, where $P$ takes the place of $D$. In dimensionless units, take $a=1$, $b=0.4167$, $c=0.05$ and a top field of 0.90. The free energy at the top is 1.099 and the return jump dissipates 0.369. Their difference agrees, within rounding, with the 0.729 found by direct integration of the discharge. The charging work is 1.373, and the small-signal estimate is 0.405. These figures hold for a slow sweep in which a source sets the field. The division of $u$ into returned and dissipated parts depends on the circuit: a film that stayed perfectly uniform and discharged into a resistor much larger than its internal damping would not jump at fixed field and would deliver nearly all of the 1.099.

**When the simple estimate works, and when it errs the other way**

- *Before switching.* If a fresh film is charged to 1.5 MV/cm, below every $E_F$, it stays nonpolar and returns $\tfrac12\varepsilon_AE^2=3.79$ J/cm³. Here your formula is right because the model's nonpolar line is straight. In a real film whose permittivity changes with field, it is only an approximation, even before switching.
- *Return field below zero.* If every $E_B$ is negative, the film is still polar when the field reaches zero, and $P_F$ stays behind. The discharge then follows the polar line alone and returns $\tfrac12\varepsilon_FE_m^2=16.27$ J/cm³, less than the 20.61 J/cm³ estimated from the permittivity of the fresh, nonpolar film. If the zero-bias permittivity were measured after this first cycle, it would be that of the polar state, and for the straight polar line assumed here the estimate would agree with the returned energy. On a curved polar branch it need not. This is ferroelectric behaviour: the transition charge is large but does not come back during the discharge.
- *Very high field.* If $\varepsilon_F<\varepsilon_A$, the slope correction grows with $E_m^2$ while the switching term stays fixed. Setting the boxed result equal to $\tfrac12\varepsilon_AE_m^2$ gives

$$E_m^2=\frac{2P_F\langle E_B\rangle}{\varepsilon_A-\varepsilon_F}-\langle E_B^2\rangle .$$

With the other parameters held fixed, the crossing is at 7.44 MV/cm. Above it your estimate would be too high, but that is beyond the rough breakdown field of 4.5 MV/cm assumed here.

**How this compares with a real film**

The parameters are rough typical values for thin antiferroelectric-like ZrO₂, not a fit to your device. The energy density counts the film volume alone, without electrodes or substrate. The operating field is already 0.78 of the assumed breakdown field, which leaves little margin for long life. Real films also break the assumption that every grain switches back. If a representative 10 % stay polar at zero field, the returned energy falls from 35.90 to about 33.9 J/cm³ (between 33.2 and 34.6, depending on which grains stick); lowering all return fields by 0.1 MV/cm instead gives 33.96 J/cm³. Ideal tunnelling through a 2.0 eV barrier with mass $0.2\,m_e$ costs about 0.03 J/cm³ during a 10 µs hold at constant voltage in the zero-temperature formula, and about half as much again at room temperature; image-force lowering of the barrier, for an optical permittivity near 5, would roughly triple it. This figure depends exponentially on the barrier: at 1.8 eV it is already above 1 J/cm³, and at 1.5 eV the source holding the voltage would have to supply more than the whole stored energy. A disconnected capacitor loses less, because its field sags and the current falls with it: at 1.5 eV the field drops to about 2.7 MV/cm in 10 µs and roughly 7 J/cm³ is lost. Conduction through defects adds to it, so the leakage of a real film has to be measured. If the whole cycle loss stayed in the film as heat, each cycle would warm it by about 10 K, for a rough heat capacity of 2.7 J/(cm³ K). An interface layer matters more for the voltage: 0.5 nm with relative permittivity 30 would need an extra 0.55 V at the same $D_m$, if it behaved as an ideal dielectric. That means 11 MV/cm inside the layer, far above the breakdown field assumed for the film, so a real layer may leak or trap charge instead. With 3.5 V across the whole stack, the film itself would then see less than 3.5 MV/cm; some grains might not switch, and the energies above would change.

For your device, record voltage and charge together while discharging from the operating voltage, and integrate $V\,dQ$ over the charge returned. Do this at the discharge speed you intend to use, since delayed switching brings charge back at a lower voltage. Dividing by the film volume gives the energy density delivered by the whole stack, including any interface layer. The numerical output below lists the model parameters and the main results.

## Computed values

```
Relative permittivity, nonpolar: 38
Relative permittivity, polar: 30
P_F: 20.0 uC/cm2
E_B range: 0.6 to 1.4 MV/cm
E_F range: 1.8 to 3.0 MV/cm
Mean E_B: 1.0, mean E_F: 2.4 MV/cm
Mean E_B^2: 1.0533, mean E_F^2: 5.8800 (MV/cm)^2
Maximum field: 3.5 MV/cm
Vacuum permittivity: 0.08854 uC/cm2 per MV/cm
Thickness: 10 nm
Maximum voltage: 3.50 V
D at maximum field: 29.30 uC/cm2
D at top of E_B range: 23.72 uC/cm2
D at bottom of E_B range: 2.02 uC/cm2
Small-signal estimate: 20.61 J/cm3
Polar-slope term eF*Em^2/2: 16.27 J/cm3
Term PF*<EB>: 20.00 J/cm3
Term -(eA-eF)<EB^2>/2: -0.37 J/cm3
Returned energy, formula: 35.90 J/cm3
Returned energy, grain loop: 35.90 J/cm3
Returned / small-signal estimate: 1.74
Error part, switching steps: 19.25 J/cm3
Error part, changed slope: -3.97 J/cm3
Charging work, formula: 62.19 J/cm3
Charging work, grain loop: 62.19 J/cm3
Loss per cycle: 26.29 J/cm3
Efficiency: 57.7 %
Triangle D_m*E_m/2: 51.27 J/cm3
Returned from 1.5 MV/cm, unswitched: 3.79 J/cm3
Returned if all E_B negative: 16.27 J/cm3
Crossing field of estimate: 7.44 MV/cm
Capacitor area: 10000 um2
Load resistance: 1000 ohm
Energy in resistor: 3.59 nJ
Same per volume: 35.90 J/cm3
Time for 90 % of energy: 1.90 us
Landau a, b, c: 1.00, 0.4167, 0.05 (dimensionless)
Landau top field: 0.90, return field: 0.2667
Landau small-signal estimate: 0.405
Landau returned energy: 0.729
Landau free energy at top: 1.099
Landau charging work: 1.373
Landau loss in return jump: 0.369
Rough breakdown field: 4.5 MV/cm
Maximum / breakdown field: 0.78
Rough barrier: 2.0 eV, mass: 0.2 m_e
Tunnelling current: 9.0e-04 A/cm2
Leakage loss in 10 us hold: 0.031 J/cm3
Rough heat capacity: 2.7 J/(cm3 K)
Adiabatic heating per cycle: 9.7 K
Returned with 10 % grains stuck polar: 33.94 J/cm3
Returned if E_B falls 0.1 MV/cm: 33.96 J/cm3
Interface layer: 0.5 nm, permittivity 30
Extra voltage on interface layer: 0.55 V
```
